# Sheet Charge Behind a Potential Step at an Oxide Interface

## Problem

A gate stack contains a thin layer of silicon dioxide with hafnium dioxide on top. Across their interface the electrostatic potential rises by $V=0.4$ V within a distance $d=0.25$ nm. Model the interface as two parallel charged sheets in a layer of relative permittivity $k=6$. The negative sheet lies at $x=0$, on the silicon dioxide side, and the positive sheet at $x=d$, on the hafnium dioxide side. This orientation is a choice made for the exercise.

Each sheet is thin, laterally uniform and much wider than $d$. The two charges per area are $-\sigma$ and $+\sigma$, with $\sigma>0$. There is no applied field and no other charge.

1. Find the field outside the pair and between the sheets.
2. Derive the relation between $\sigma$ and $V$.
3. Find the number of elementary charges per square centimetre on each sheet, and the charge in µC/cm².
4. How much charge remains on each sheet when the polarization of the dielectric is counted as well?
5. How does the answer change if the sheets have a finite thickness or a finite width?
6. Which assumption matters most at a real oxide interface?

The algebra uses Hartree atomic units, in which the elementary charge and $4\pi\varepsilon_0$ both equal one. Here $\varepsilon_0$ is the vacuum permittivity. Gauss's law then says that the outward flux of the displacement $D$ through a closed surface is $4\pi$ times the enclosed charge, polarization charge excluded. In a linear dielectric $D=kE$, where $E$ is the electric field. Positive $D$ and $E$ point towards increasing $x$.

## Hints

**Hint 1.** Put a flat box around one sheet. What does the charge inside it say about $D$ on the two faces?

**Hint 2.** Gauss's law gives jumps of $D$. One further condition is needed to fix its value outside the pair. Look for it in the problem statement.

**Hint 3.** The potential $\varphi$ obeys $E=-d\varphi/dx$. Check the sign of your answer: the potential should be higher at the positive sheet.

**Hint 4.** For the numbers, use 1 hartree = 27.211 eV and 1 bohr = 0.052918 nm.

**Hint 5.** For part 4, apply Gauss's law to $E$ instead of $D$. The source of $E$ is the total charge.

**Hint 6.** For thick sheets, integrate $D$ by parts. For sheets of finite width, add the Coulomb potentials of two discs at their centres.

## Full solution

### 1. The field

The sheets are uniform and wide, so the field has an $x$ component alone and depends on $x$ alone. Take a flat box of face area $A$ around a sheet with charge per area $s$. No flux leaves through its sides. The flux through the faces is $A(D_{\text{right}}-D_{\text{left}})$, and the enclosed charge is $sA$. Therefore

$$D_{\text{right}}-D_{\text{left}}=4\pi s .$$

Let $D_0$ be the displacement to the left of the pair. Crossing the negative sheet changes it to $D_0-4\pi\sigma$. Crossing the positive sheet adds $4\pi\sigma$ and restores $D_0$. Neutrality thus makes the displacement equal on the two sides, but does not set it to zero. That follows from the separate condition that no field is applied, so $D_0=0$. The result is

$$D=\begin{cases}0, & x<0,\\ -4\pi\sigma, & 0<x<d,\\ 0, & x>d.\end{cases}$$

Between the sheets, $E=D/k=-4\pi\sigma/k$. The minus sign means that the field points from the positive sheet to the negative one. Outside, $E=0$ whatever the permittivities of the two oxides. They drop out because there is no field there for them to reduce.

### 2. The potential step

Integrate $d\varphi/dx=-E$ from the negative sheet to the positive one:

$$V=\varphi(d)-\varphi(0)=-\int_0^d E\,dx=\frac{4\pi\sigma d}{k}.$$

Solving for the charge gives

$$\boxed{\sigma=\frac{kV}{4\pi d}}$$

Here $V$ is the electrostatic potential step. An electron has charge $-1$ in these units, so its electrostatic energy is lower by 0.4 eV on the positive side.

The step fixes the combination $\sigma d/k$ and not $\sigma$ by itself. At fixed $V$ and $k$, halving the separation doubles the required charge. If $d$ tends to zero at fixed $V$, the charge grows without limit while the dipole moment per area, $\sigma d=kV/(4\pi)$, stays constant. If instead $\sigma$ is held fixed, the step disappears as $d$ tends to zero. A quoted sheet charge therefore needs its separation and permittivity beside it.

### 3. The numbers

First convert the inputs:

$$V=\frac{0.4}{27.211}=0.014700\ \text{hartree},\qquad d=\frac{0.25}{0.052918}=4.7243\ \text{bohr}.$$

The first line divides an energy by an energy: an elementary charge moved through 0.4 V changes its energy by 0.4 eV. The charge per area is

$$\sigma=\frac{6\times0.014700}{4\pi\times4.7243}=0.001486\ \text{elementary charges per bohr}^2 .$$

One square bohr is $2.800\times10^{-17}$ cm². Dividing by this area gives

$$N=5.3\times10^{13}\ \text{cm}^{-2}.$$

The negative sheet has this many extra electrons per area, and the positive sheet lacks the same number.

For the charge in engineering units, restore $4\pi\varepsilon_0$. The relation becomes $\sigma=\varepsilon_0kV/d$, so

$$\sigma=\frac{8.854\times10^{-12}\times6\times0.4}{0.25\times10^{-9}}\ \text{C/m}^2=0.0850\ \text{C/m}^2=8.5\ \text{µC/cm}^2 .$$

The claim that the outer permittivities do not matter can be tested by solving Poisson's equation numerically. With permittivity 3.9 on the left, 6 in the layer and 20 on the right, these sheet charges give a step of 0.4000 V and a flat potential on both sides.

### 4. Which charge has been counted?

The charge $\sigma$ was defined through $D$, so it excludes the polarization of the dielectric. The total charge per area, $\sigma_{\text{tot}}$, is the source of $E$. At the positive sheet the field jumps from $-4\pi\sigma/k$ to zero, hence

$$4\pi\sigma_{\text{tot}}=0-\left(-\frac{4\pi\sigma}{k}\right),\qquad \sigma_{\text{tot}}=\frac{\sigma}{k}.$$

For $k=6$ this is $8.8\times10^{12}$ charges per cm². The difference, $\sigma(1-1/k)$, is cancelled by polarization charge of the opposite sign at the same sheet. The negative sheet behaves in the same way with all signs reversed.

Both numbers describe the same potential step. The larger one answers the question "how much charge must be placed in this dielectric?" The smaller one answers "how much net charge is there once the dielectric has responded?" If an atomistic calculation supplies a charge density that already contains the dielectric response, dividing its potential by $k$ again would count the screening twice.

### 5. Thick sheets and finite sheets

**Thickness.** Replace the sheets by a neutral charge density $\rho(x)$ in a uniform permittivity $k$. Gauss's law becomes $dD/dx=4\pi\rho$, with $D=0$ far outside on both sides. The step between two points outside the charge is

$$V=-\frac1k\int D\,dx=-\frac1k\left[xD\right]+\frac1k\int x\frac{dD}{dx}\,dx=\frac{4\pi}{k}\int x\,\rho(x)\,dx .$$

The bracket vanishes because $D=0$ at both end points. Let $\rho$ be the sum of a positive and a negative distribution, which may overlap, with charges $\pm\sigma$ per area and centroids $x_+$ and $x_-$. The last integral is then $\sigma(x_+-x_-)$, so

$$V=\frac{4\pi\sigma(x_+-x_-)}{k}.$$

Within this model, spreading the charge leaves the step unchanged if the centroids stay put. As a numerical test, take Gaussian sheets with standard deviations of 0.03 nm and 0.08 nm, centred 0.25 nm apart. They again give 0.4000 V. This is the step between points outside all the charge; between the two centroids it is only 0.33 V. The argument took $k$ outside the integral, so it fails if the permittivity varies anywhere that $D$ is not zero, including the space between the sheets. The same Gaussian sheets in the stack with permittivities 3.9, 6 and 20 give a step of 0.37 V.

**Width.** Now let the sheets be discs of radius $R$ in a uniform dielectric, with no electrodes nearby. At the centre of the positive disc, its own charge contributes

$$\frac{\sigma}{k}\int_0^R\frac{2\pi r\,dr}{r}=\frac{2\pi\sigma R}{k}.$$

The negative disc, a distance $d$ away, contributes

$$-\frac{\sigma}{k}\int_0^R\frac{2\pi r\,dr}{\sqrt{r^2+d^2}}=-\frac{2\pi\sigma}{k}\left(\sqrt{R^2+d^2}-d\right).$$

The potential at the centre of the negative disc is minus the sum of these two terms. The difference between the centres is therefore twice the sum:

$$V_R=\frac{4\pi\sigma}{k}\left(R+d-\sqrt{R^2+d^2}\right).$$

For $R\gg d$, use $\sqrt{R^2+d^2}\approx R+d^2/(2R)$. This gives

$$V_R\approx V\left(1-\frac{d}{2R}\right).$$

With $R=10$ nm, the relative reduction is $0.25/20=0.0125$, and the step at the centre is 0.395 V. The wide-sheet approximation is good there. This estimate does not describe the edge of the disc, where the geometry is different.

### 6. The model beside a real interface

Steps of a few tenths of a volt are a rough but reasonable scale for an interface between silicon dioxide and hafnium dioxide, and 0.25 nm is an atomic distance. The weakest assumption is the single permittivity. Permittivity is an average over many atoms, whereas this layer is about one atomic spacing thick. Rough values for the two neighbouring oxides are 3.9 and 20. Keeping the step and the separation fixed, these values would require $3.4\times10^{13}$ and $1.8\times10^{14}$ charges per cm². The choice $k=6$ lies between them, and the result should be read as an effective charge for that choice. A real interface need not have any one local permittivity that describes it well. The net charge of part 4, $\sigma/k=V/(4\pi d)$, does not depend on $k$ and stays at $8.8\times10^{12}$ per cm²; it depends only on the step and the separation.

The charge is modest when shared among atoms. A silicon dioxide density of roughly 2.2 g/cm³ corresponds to about $1.2\times10^{15}$ oxygen atoms per cm² in one atomic plane, estimated as the two-thirds power of their volume density. The sheet charge is then about 0.04 elementary charges per oxygen atom, or about 0.007 once the polarization charge is counted. A small displacement of charge at many sites can thus supply the same average step as a full charge at a few sites.

The field in the layer is large:

$$|E|=\frac{0.4\ \text{V}}{0.25\ \text{nm}}=16\ \text{MV/cm}.$$

This is 1.6 times a rough bulk breakdown field of 10 MV/cm for silicon dioxide. The comparison does not by itself predict breakdown, because the field extends over 0.25 nm. An electron crossing the layer gains at most 0.4 eV from this step, about 4 percent of a rough 9 eV gap. It cannot excite another electron across that gap with this energy alone. Nor does this prove that the layer is stable: bonds may rearrange, and the linear relation $D=kE$ may become inaccurate at such a field.

## Variation 1: unequal sheets and a gate field

**Question.** The silicon dioxide to the left of the interface is $t=1$ nm thick and has permittivity $k_{\text{ox}}=3.9$. (a) The positive sheet carries 1 percent more charge than the negative one. The compensating charge sits at the far left side of the oxide, and $D=0$ to the right of the positive sheet. What potential drop appears across the oxide? (b) Return to equal sheets and apply a gate field of magnitude 5 MV/cm in the silicon dioxide, pointing from the hafnium dioxide towards the silicon dioxide. What is the total potential rise across the interface layer?

**Solution (a).** Write the positive charge as $(1+\delta)\sigma$, with $\delta=0.01$. Start on the right, where $D=0$, and move left. The jump at the positive sheet gives $D=-4\pi(1+\delta)\sigma$ in the layer. The jump at the negative sheet requires

$$-4\pi(1+\delta)\sigma-D_{\text{ox}}=-4\pi\sigma,\qquad D_{\text{ox}}=-4\pi\delta\sigma .$$

The potential therefore rises towards the interface by

$$V_{\text{ox}}=\frac{4\pi\delta\sigma t}{k_{\text{ox}}}=\delta\,\frac{k}{k_{\text{ox}}}\,\frac{t}{d}\,V .$$

The second form uses $4\pi\sigma=kV/d$. Numerically,

$$V_{\text{ox}}=0.01\times\frac{6}{3.9}\times\frac{1}{0.25}\times0.4\ \text{V}=0.025\ \text{V}.$$

A 1 percent imbalance thus produces a drop equal to about 6 percent of the original step. The net charge acts over the whole oxide thickness, while the dipole acts over the much smaller distance $d$. At fixed charges, the drop from the imbalance grows in proportion to $t$, whereas the dipole step does not depend on $t$. This difference separates the two contributions when the thickness of the oxide between the interface and the compensating charge is varied and the interface is kept the same. Here that oxide is the silicon dioxide, and the step across the layer itself becomes 0.404 V. At flat band, with no field in the silicon dioxide, the excess charge is compensated on the gate instead. The drop then lies across the hafnium dioxide, about 0.005 V per nm for a permittivity of 20, and does not depend on $t$.

**Solution (b).** The gate field adds the same displacement in the oxide and in the layer. The sheet charges are fixed, so they cause the same jumps of $D$ with and without the gate, and the added part has no jump. Its magnitude in the layer, $E_{\text{g}}$, follows from

$$kE_{\text{g}}=k_{\text{ox}}E_{\text{ox}},\qquad E_{\text{g}}=\frac{3.9}{6}\times5\ \text{MV/cm}=3.25\ \text{MV/cm}.$$

Since 10 MV/cm equals 1 V/nm, the added rise is $0.325\times0.25=0.081$ V. The field points to the left, so this potential rises to the right and adds to the dipole step. The total is 0.481 V. Reversing the gate field would subtract 0.081 V instead.

The sheet charge has not changed. In a linear dielectric with fixed sheet charges, the dipole contribution remains 0.4 V. If the total rise of 0.481 V were inserted into $\sigma=kV/(4\pi d)$, the part caused by the gate would be wrongly assigned to the interface charge.

## Variation 2: how uneven is the step?

**Question.** Replace the uniform sheets by randomly placed pairs of opposite charges, $\pm q$, separated by $d$ along $x$. There are $n$ pairs per area, with $nq=\sigma$, and their positions are independent. The dielectric has $k=6$ everywhere and there are no electrodes. Estimate the standard deviation of the potential at a height $z=1$ nm above the middle of the layer. Compare unit charges with the same sheet charge shared among pairs at the oxygen density.

**Solution.** For unit charges, an even square arrangement would have a spacing of $1/\sqrt N=1.37$ nm. At independent random positions the mean distance to the nearest neighbour is half of that, 0.69 nm. Both exceed the sheet separation. A smooth sheet is then a description of the lateral average, not of the potential near each charge.

For $z\gg d$, treat each pair as a point dipole of moment $p=qd$. At lateral distance $r$ its potential is

$$u(r)=\frac{pz}{k(r^2+z^2)^{3/2}} .$$

Divide the plane into small cells of area $a$. A cell contains a dipole with probability $na$, so the variance of its occupation is $na(1-na)$, which tends to $na$ for small cells. Variances of independent cells add. The variance of the potential is therefore

$$s^2=n\int_0^\infty u^2\,2\pi r\,dr=\frac{np^2z^2}{k^2}\int_0^\infty\frac{2\pi r\,dr}{(r^2+z^2)^3}.$$

With $w=r^2+z^2$ and $dw=2r\,dr$, the last integral becomes

$$\pi\int_{z^2}^\infty\frac{dw}{w^3}=\frac{\pi}{2z^4}.$$

The average step is $V=4\pi np/k$, so $p/k=V/(4\pi n)$. Substitution gives

$$s^2=\frac{\pi n}{2z^2}\,\frac{V^2}{16\pi^2n^2}=\frac{V^2}{32\pi nz^2},\qquad s=\frac{V}{z\sqrt{32\pi n}} .$$

For unit charges, $n=0.53$ nm⁻² and

$$s=\frac{0.4\ \text{V}}{1\times\sqrt{32\pi\times0.53}}=0.055\ \text{V}.$$

At the oxygen density, $n=12.5$ nm⁻², each charge is about 0.04 elementary charges and $s=0.011$ V. The average step is 0.4 V in both cases. Direct sums over finite charge pairs, with 8000 random arrangements in a disc of radius 10 nm, give 0.0551 V and 0.0114 V, with a sampling error of about 1 percent. The formula gives 0.0548 V and 0.0113 V, so the point-dipole approximation is adequate at this height.

The scaling has a simple reading. The fluctuations at height $z$ come mainly from dipoles within an area of order $z^2$. That area contains about $nz^2$ dipoles, whose relative number fluctuation is of order $1/\sqrt{nz^2}$. More numerous, weaker dipoles therefore give a smoother potential at the same average step. The formula loses accuracy as $z$ comes down towards $d$, and it does not apply when the positions are correlated. Atoms keep apart from one another, so equal dipoles at all oxygen sites would be correlated, and their spread could be far below 0.011 V. The values 0.055 V and 0.011 V belong to a uniform dielectric with $k=6$. Keeping $k=6$ in the layer, with permittivity 3.9 below it and 20 above it, the same charges give only about 0.020 V and 0.004 V at this height on the hafnium dioxide side. At the same distance on the silicon dioxide side they give about 0.09 V and 0.018 V, more than in the uniform dielectric. Nearby electrodes would change the spread further.

## Computed results

```
INPUTS (round model parameters)
potential step: 0.40 V
sheet separation: 0.25 nm
layer relative permittivity: 6.0
MAIN RESULT
step in atomic units: 0.014700 hartree
separation in atomic units: 4.7243 bohr
sheet charge: 0.001486 e/bohr^2
sheet number density: 5.305e+13 cm^-2
sheet charge: 8.50 uC/cm2
total charge with polarization: 8.84e+12 cm^-2
Poisson step: 0.4000 V
Poisson step, smeared sheets: 0.4000 V
ROUGH MATERIAL VALUES
SiO2 relative permittivity: 3.9
HfO2 relative permittivity: 20
SiO2 breakdown field: 10 MV/cm
SiO2 gap: 9 eV
SiO2 density: 2.2 g/cm3
NEGLECTED EFFECTS
density if layer had SiO2 permittivity: 3.45e+13 cm^-2
density if layer had HfO2 permittivity: 1.77e+14 cm^-2
field in layer: 16.0 MV/cm
layer field / breakdown field: 1.6
energy gained in layer / gap: 0.044
charge imbalance assumed: 1 percent
SiO2 thickness assumed: 1.0 nm
oxide drop from imbalance: 0.0246 V
gate field assumed in SiO2: 5.0 MV/cm
extra layer drop from gate field: 0.0813 V
disc radius assumed: 10 nm
step at disc centre: 0.3950 V
mean spacing of unit charges: 1.37 nm
oxygen areal density estimate: 1.25e+15 cm^-2
sheet charge per oxygen: 0.043 e
height for potential spread: 1.0 nm
spread, unit charges, formula: 0.0548 V
spread, unit charges, sampled: 0.0551 V
spread, oxygen density, formula: 0.0113 V
spread, oxygen density, sampled: 0.0114 V
```
